# Counting bond constraints in SiO2: from eleven to nine: a program that tests the result

```python
# Result under test: an SiO2 unit has 4 stretching + 5 O-Si-O + 2 Si-O-Si
# constraints = 11; without the Si-O-Si angles 9 remain, equal to its 9
# degrees of freedom. r = number of neighbours of an atom. Zero modes are
# motions that change no constraint to first order; redundant constraints are
# constraint rows beyond the rank of the constraint matrix.
# Network lengths are in units of half the Si-Si distance. Molecular lengths
# are in angstrom and energies in eV.
from fractions import Fraction
from itertools import combinations
import numpy as np
from scipy.constants import physical_constants
from pyscf import gto, scf
from pyscf.data import elements

rng = np.random.default_rng(7)


def angle_row(n_atoms, centre, p, q, vp, vq):
    """Gradient of the cosine of the angle p-centre-q."""
    lp, lq = np.linalg.norm(vp), np.linalg.norm(vq)
    a, b = vp / lp, vq / lq
    cosine = a @ b
    gp, gq = (b - cosine * a) / lp, (a - cosine * b) / lq
    row = np.zeros((n_atoms, 3))
    row[p] += gp
    row[q] += gq
    row[centre] -= gp + gq
    return row.ravel()


def stretch_row(n_atoms, centre, p, vp):
    unit = vp / np.linalg.norm(vp)
    row = np.zeros((n_atoms, 3))
    row[p] += unit
    row[centre] -= unit
    return row.ravel()


def rank_and_gap(matrix):
    s = np.linalg.svd(matrix, compute_uv=False)
    kept = s[s > 1e-9 * s[0]]
    return len(kept), kept[-1] / s[0]


# The analytic angle gradient against a finite difference.
points = rng.normal(size=(3, 3))


def cosine_of(flat):
    x = flat.reshape(3, 3)
    a, b = x[1] - x[0], x[2] - x[0]
    return a @ b / np.linalg.norm(a) / np.linalg.norm(b)


numeric = np.array([(cosine_of(points.ravel() + 1e-5 * e)
                     - cosine_of(points.ravel() - 1e-5 * e)) / 2e-5
                    for e in np.eye(9)])
analytic = angle_row(3, 0, 1, 2, points[1] - points[0], points[2] - points[0])
assert np.allclose(numeric, analytic, atol=1e-6)

# Independent angles around one atom, from the rank of all its angles.
star_rank = {}
for r in range(2, 7):
    v = rng.normal(size=(r, 3))
    v /= np.linalg.norm(v, axis=1)[:, None]
    rows = [angle_row(r + 1, 0, i + 1, j + 1, v[i], v[j])
            for i, j in combinations(range(r), 2)]
    star_rank[r] = rank_and_gap(np.array(rows))[0]
    assert star_rank[r] == 2 * r - 3
    if r == 4:
        assert abs(np.linalg.det(v @ v.T)) < 1e-12


def build_network(cells, bridge_angle, noise, broken=()):
    """Diamond-topology SiO2; returns Si links, O bridges and atom count."""
    size = 4 * cells
    step = 2 / np.sqrt(3)
    fcc = np.array([(0, 0, 0), (0, 2, 2), (2, 0, 2), (2, 2, 0)])
    directions = np.array([(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)])
    a_sites = [tuple(f + 4 * np.array(c)) for c in np.ndindex(*(cells,) * 3)
               for f in fcc]
    b_sites = [tuple((np.array(s) + 1) % size) for s in a_sites]
    index = {tuple(int(x) for x in s): i
             for i, s in enumerate(a_sites + b_sites)}
    n_si = len(index)
    n_atoms = 3 * n_si
    shift = noise * rng.normal(size=(n_atoms, 3))
    links = [[] for _ in range(n_si)]
    bridges = []
    oxygen = 0
    for site in a_sites:
        for d in directions:
            a = index[tuple(int(x) for x in site)]
            b = index[tuple(int(x) for x in (np.array(site) + d) % size)]
            e = d * step
            side = np.cross(e, rng.normal(size=3))
            side /= np.linalg.norm(side)
            side *= np.tan(np.radians(180 - bridge_angle) / 2)
            o = n_si + oxygen
            va = e / 2 + side + shift[o] - shift[a]
            vb = -e / 2 + side + shift[o] - shift[b]
            links[a].append((o, va))
            if oxygen in broken:
                links[b].append((n_atoms, vb))
                n_atoms += 1
            else:
                links[b].append((o, vb))
                bridges.append((o, a, b, -va, -vb))
            oxygen += 1
    return links, bridges, n_atoms


def analyse(network, oxygen_angles, si_angles=5):
    links, bridges, n = network
    rows = []
    for si, bonds in enumerate(links):
        assert len(bonds) == 4
        rows += [stretch_row(n, si, o, v) for o, v in bonds]
        pairs = list(combinations(bonds, 2))[:si_angles]
        rows += [angle_row(n, si, p[0], q[0], p[1], q[1]) for p, q in pairs]
    if oxygen_angles:
        rows += [angle_row(n, o, a, b, va, vb) for o, a, b, va, vb in bridges]
    rank, gap = rank_and_gap(np.array(rows))
    return {"dof": 3 * n, "rows": len(rows), "rank": rank,
            "zero": 3 * n - rank, "redundant": len(rows) - rank, "gap": gap}


def angle_between(a, b):
    c = a @ b / np.linalg.norm(a) / np.linalg.norm(b)
    return np.degrees(np.arccos(np.clip(c, -1, 1)))


glass_angle = 144.0
network = build_network(2, glass_angle, 0.03)
n_si = len(network[0])
full = analyse(network, True)
soft = analyse(network, False)
all_six = analyse(network, False, 6)
fewer = analyse(network, False, 4)
ideal = analyse(build_network(2, 180.0, 0.0), False)
bridge_angles = [angle_between(x[3], x[4]) for x in network[1]]
si_angle_values = [angle_between(p[1], q[1]) for bonds in network[0]
                   for p, q in combinations(bonds, 2)]

# Local counting formula against bonds listed in the network and local ranks.
stretch = Fraction(4, 2) + 2 * Fraction(2, 2)
bend_si, bend_o = 2 * 4 - 3, 2 * (2 * 2 - 3)
total = stretch + bend_si + bend_o
bonds_per_unit = sum(len(b) for b in network[0]) / n_si
assert stretch == bonds_per_unit
assert total == bonds_per_unit + star_rank[4] + 2 * star_rank[2] == 11
dof_unit = Fraction(soft["dof"], n_si)
assert total - bend_o == dof_unit == 9

assert all_six["rank"] == soft["rank"]      # the sixth Si angle adds nothing
assert full["zero"] == 3 and soft["zero"] == 3
assert soft["redundant"] == 3
assert fewer["zero"] == n_si                # one floppy mode per lost angle
assert ideal["rows"] == ideal["dof"] and ideal["zero"] > 3

# Each broken bridge adds three degrees of freedom and no constraint.
broken_ids = (0, 32, 64, 96)
cut = analyse(build_network(2, glass_angle, 0.03, broken_ids), False)
assert cut["zero"] == 3 * len(broken_ids)

# Stiffnesses from molecular energies.
hartree = physical_constants["Hartree energy in eV"][0]
boltzmann = physical_constants["Boltzmann constant in eV/K"][0]
bond = 1.63


def energy(atoms):
    mol = gto.M(atom=atoms, basis="6-31g*", unit="Angstrom", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-9
    value = mf.kernel()
    assert mf.converged
    return value * hartree


def arms(theta):
    half = np.radians(theta) / 2
    for sign in (1, -1):
        u = np.array([sign * np.sin(half), 0, np.cos(half)])
        w = np.array([sign * np.cos(half), 0, -np.sin(half)])
        yield u, w


def disiloxane(theta, length=bond):
    atoms = [("O", (0.0, 0.0, 0.0))]
    y = np.array([0.0, 1.0, 0.0])
    for u, w in arms(theta):
        si = length * u
        atoms.append(("Si", tuple(si)))
        for phi in np.radians([0, 120, 240]):
            side = np.cos(phi) * w + np.sin(phi) * y
            h = si + 1.47 * (u / 3 + np.sqrt(8) / 3 * side)
            atoms.append(("H", tuple(h)))
    return energy(atoms)


def dihydroxysilane(theta):
    atoms = [("Si", (0.0, 0.0, 0.0))]
    half = np.arccos(-1 / 3) / 2
    for sign in (1, -1):
        atoms.append(("H", (0.0, sign * 1.47 * np.sin(half),
                            -1.47 * np.cos(half))))
    tilt = np.radians(180 - 117)
    for u, w in arms(theta):
        o = bond * u
        h = o + 0.95 * (np.cos(tilt) * u + np.sin(tilt) * w)
        atoms += [("O", tuple(o)), ("H", tuple(h))]
    return energy(atoms)


delta_deg, delta_r = 10.0, 0.05
delta = np.radians(delta_deg)
tetra = np.degrees(np.arccos(-1 / 3))
e_mid = disiloxane(glass_angle)
e_low = disiloxane(glass_angle - delta_deg)
e_high = disiloxane(glass_angle + delta_deg)
k_oxygen = (e_low + e_high - 2 * e_mid) / delta**2
k_silicon = (dihydroxysilane(tetra - delta_deg)
             + dihydroxysilane(tetra + delta_deg)
             - 2 * dihydroxysilane(tetra)) / delta**2
# Both bonds are stretched together, so one bond has half the curvature.
k_stretch = (disiloxane(glass_angle, bond - delta_r)
             + disiloxane(glass_angle, bond + delta_r)
             - 2 * e_mid) / delta_r**2 / 2
assert k_oxygen > 0
assert k_silicon > 3 * k_oxygen
assert k_stretch > 3 * k_silicon / bond**2


def spread(stiffness, temperature):
    return np.degrees(np.sqrt(boltzmann * temperature / stiffness))


# Hydroxyl content: two OH groups for every broken bridge.
oh_ppm = 1000.0
mass = elements.MASSES
oh_per_si = oh_ppm * 1e-6 * (mass[14] + 2 * mass[8]) / (mass[8] + mass[1])
floppy_oh = 3 * oh_per_si / 2

print("COUNT PER SiO2 UNIT")
print("degrees of freedom:", dof_unit)
print("stretching constraints:", stretch)
print("O-Si-O bending constraints:", bend_si)
print("Si-O-Si bending constraints:", bend_o)
print("all constraints:", total)
print("constraints without Si-O-Si angles:", total - bend_o)
print(f"constraints per atom, all: {float(total) / 3:.3f}")
print(f"constraints per atom, reduced: {float(total - bend_o) / 3:.3f}")
print("independent angles for r = 2..6:", list(star_rank.values()))
print("PERIODIC NETWORK")
print("SiO2 units:", n_si)
print(f"mean Si-O-Si angle: {np.mean(bridge_angles):.1f} degrees")
print(f"O-Si-O standard deviation: {np.std(si_angle_values):.1f} degrees")
for label, case in (("all constraints", full), ("no Si-O-Si", soft),
                    ("also one Si angle less per unit", fewer),
                    ("straight bridges, no Si-O-Si", ideal),
                    ("4 broken bridges, no Si-O-Si", cut)):
    print(f"{label}: dof {case['dof']}, constraints {case['rows']}, "
          f"rank {case['rank']}, zero modes {case['zero']}, "
          f"redundant {case['redundant']}")
print(f"smallest/largest nonzero singular value, no Si-O-Si: "
      f"{soft['gap']:.1e}")
print("STIFFNESS, HF/6-31G*, UNRELAXED MOLECULES")
print(f"Si-O length used: {bond:.2f} angstrom")
print(f"angle step: {delta_deg:.0f} degrees; "
      f"length step: {delta_r:.2f} angstrom")
print(f"Si-O-Si energy at 134 relative to 144 degrees: "
      f"{e_low - e_mid:.4f} eV")
print(f"Si-O-Si energy at 154 relative to 144 degrees: "
      f"{e_high - e_mid:.4f} eV")
print(f"Si-O-Si bending stiffness: {k_oxygen:.2f} eV/rad^2")
print(f"O-Si-O bending stiffness: {k_silicon:.2f} eV/rad^2")
print(f"ratio O-Si-O to Si-O-Si: {k_silicon / k_oxygen:.1f}")
print(f"Si-O stretching stiffness: {k_stretch:.1f} eV/angstrom^2")
print(f"O-Si-O stiffness / length^2: "
      f"{k_silicon / bond**2:.2f} eV/angstrom^2")
print(f"Si-O-Si stiffness / length^2: "
      f"{k_oxygen / bond**2:.2f} eV/angstrom^2")
print("NEGLECTED EFFECTS")
for temperature in (300, 1500):
    print(f"{temperature} K: kT {boltzmann * temperature:.4f} eV, "
          f"harmonic spread Si-O-Si {spread(k_oxygen, temperature):.1f}, "
          f"O-Si-O {spread(k_silicon, temperature):.1f} degrees")
print(f"OH content: {oh_ppm:.0f} ppm by weight")
print(f"OH groups per Si: {oh_per_si:.5f}")
print(f"added floppy modes per SiO2 unit: {floppy_oh:.5f}")
print(f"share of the 9 degrees of freedom: "
      f"{100 * floppy_oh / float(dof_unit):.3f} percent")
print("tests ok")
```

Printed output:

```
COUNT PER SiO2 UNIT
degrees of freedom: 9
stretching constraints: 4
O-Si-O bending constraints: 5
Si-O-Si bending constraints: 2
all constraints: 11
constraints without Si-O-Si angles: 9
constraints per atom, all: 3.667
constraints per atom, reduced: 3.000
independent angles for r = 2..6: [1, 3, 5, 7, 9]
PERIODIC NETWORK
SiO2 units: 64
mean Si-O-Si angle: 144.3 degrees
O-Si-O standard deviation: 17.5 degrees
all constraints: dof 576, constraints 704, rank 573, zero modes 3, redundant 131
no Si-O-Si: dof 576, constraints 576, rank 573, zero modes 3, redundant 3
also one Si angle less per unit: dof 576, constraints 512, rank 512, zero modes 64, redundant 0
straight bridges, no Si-O-Si: dof 576, constraints 576, rank 528, zero modes 48, redundant 48
4 broken bridges, no Si-O-Si: dof 588, constraints 576, rank 576, zero modes 12, redundant 0
smallest/largest nonzero singular value, no Si-O-Si: 1.7e-03
STIFFNESS, HF/6-31G*, UNRELAXED MOLECULES
Si-O length used: 1.63 angstrom
angle step: 10 degrees; length step: 0.05 angstrom
Si-O-Si energy at 134 relative to 144 degrees: 0.0389 eV
Si-O-Si energy at 154 relative to 144 degrees: -0.0142 eV
Si-O-Si bending stiffness: 0.81 eV/rad^2
O-Si-O bending stiffness: 6.46 eV/rad^2
ratio O-Si-O to Si-O-Si: 8.0
Si-O stretching stiffness: 39.2 eV/angstrom^2
O-Si-O stiffness / length^2: 2.43 eV/angstrom^2
Si-O-Si stiffness / length^2: 0.30 eV/angstrom^2
NEGLECTED EFFECTS
300 K: kT 0.0259 eV, harmonic spread Si-O-Si 10.2, O-Si-O 3.6 degrees
1500 K: kT 0.1293 eV, harmonic spread Si-O-Si 22.9, O-Si-O 8.1 degrees
OH content: 1000 ppm by weight
OH groups per Si: 0.00353
added floppy modes per SiO2 unit: 0.00530
share of the 9 degrees of freedom: 0.059 percent
tests ok
```
